# Why equimolar hydrogen and steam best buffer a small oxygen leak

## The decision and the criterion

For a wet-hydrogen anneal that needs a steady oxygen potential, a calculation can help to settle two things: which steam fraction to set, and whether an estimated air leak may be ignored when the oxygen pressure is worked out from the metered flows. Both depend on how strongly the gas converts added oxygen into a change of oxygen pressure. That sensitivity varies with composition. At a fixed total amount of hydrogen-bearing gas and a fixed temperature, it is least when hydrogen and steam are present in equal amounts.

Let $N$ be the amount of $\mathrm{H_2}$ plus $\mathrm{H_2O}$, and let $y=n_{\mathrm{H_2O}}/N$ be the steam fraction, so that $1-y=n_{\mathrm{H_2}}/N$. Inert gas is not counted in $N$. A leak supplies $\delta N$ moles of $\mathrm{O_2}$. In a flowing gas, $\delta$ is the oxygen leak rate divided by the combined flow of hydrogen and steam. The symbol $p$ denotes the oxygen partial pressure divided by 1 bar.

Sensitivity here means the change of $\ln p$ caused by a given leak. This is the natural measure for oxide stability, because the chemical potential of oxygen in an ideal gas is

$$\mu_{\mathrm{O_2}}=\mu^\circ_{\mathrm{O_2}}(T)+RT\ln p .$$

At fixed temperature, equal changes of $\ln p$ are equal changes of the driving force for oxidation, whatever the starting pressure.

## What the leak does

The gas is taken to be ideal and hot enough to reach equilibrium in the reaction

$$\mathrm{H_2}+\tfrac12\mathrm{O_2}\rightleftharpoons\mathrm{H_2O}.$$

With all partial pressures in bar, its equilibrium constant is

$$K=\frac{p_{\mathrm{H_2O}}}{p_{\mathrm{H_2}}\,p^{1/2}}
=\frac{y}{(1-y)\,p^{1/2}} .$$

The second form holds because hydrogen and steam share the same volume and temperature, so their pressure ratio equals their mole ratio. Total pressure and inert dilution cancel from that ratio. The nitrogen that enters with leaked air therefore has no effect on $p$ at fixed temperature and fixed $y$. Solving for the oxygen pressure and taking logarithms gives

$$\ln p=2\ln y-2\ln(1-y)-2\ln K. \tag{1}$$

The factor 2 comes from the half molecule of oxygen in the reaction.

Suppose that practically all the leaked oxygen reacts. Each $\mathrm{O_2}$ molecule turns two hydrogen molecules into two steam molecules. The total $N$ is unchanged, and

$$dy=2\,d\delta. \tag{2}$$

At fixed temperature $K$ is constant. Differentiating equation (1), and noting that $d\ln(1-y)=-dy/(1-y)$, gives

$$d\ln p=2\left(\frac{dy}{y}+\frac{dy}{1-y}\right)
=2\,\frac{(1-y)+y}{y(1-y)}\,dy
=\frac{2\,dy}{y(1-y)} .$$

Inserting equation (2), for a small leak,

$$\boxed{\Delta\ln p=\frac{4\delta}{y(1-y)}},\qquad
\Delta\log_{10}p=\frac{4\delta}{\ln 10\;y(1-y)} . \tag{3}$$

The linear form requires $2\delta$ to be much smaller than both $y$ and $1-y$.

## Why the middle is best

The two terms before the sum was combined have a direct meaning. The first is the fractional gain of steam, and the second is the fractional loss of hydrogen. Oxygen pressure follows the ratio of the two gases, so it is sensitive whenever either one is scarce. In nearly dry hydrogen, a little new steam is a large fraction of the steam present. In nearly pure steam, the same reaction removes a large fraction of the remaining hydrogen.

To locate the optimum, complete the square:

$$y(1-y)=\frac14-\left(y-\frac12\right)^2 .$$

The product is largest at $y=1/2$, where it equals $1/4$. The shift is then smallest:

$$\Delta\ln p=16\delta .$$

The optimum is broad. Relative to its minimum, the shift is larger by the factor

$$\frac{1}{4y(1-y)} ,$$

which is 1.56 at $y=0.2$ or $0.8$, and 1.125 at $y=1/3$. A moderate departure from equal amounts costs little, whereas a composition close to either end costs much.

## Leaks that are not very small

For a finite leak, the steam fraction moves from $y$ to $y+2\delta$. Subtracting equation (1) at the two compositions removes $K$ and leaves

$$\Delta\ln p=2\ln\frac{(y+2\delta)(1-y)}{y(1-y-2\delta)} . \tag{4}$$

This applies while some hydrogen remains and free oxygen is still negligible. To find its minimum at fixed $\delta$, write $s=2\delta$ and differentiate:

$$\frac{1}{2}\frac{d\,\Delta\ln p}{dy}
=\frac{1}{y+s}+\frac{1}{1-y-s}-\frac1y-\frac1{1-y}$$

$$=\frac{1}{(y+s)(1-y-s)}-\frac{1}{y(1-y)} .$$

The derivative vanishes when the two products are equal. Their difference is

$$(y+s)(1-y-s)-y(1-y)=s(1-2y-s),$$

so the stationary point is $y=(1-s)/2=1/2-\delta$. Below it the first product is the larger and the derivative is negative; above it the derivative is positive. The point is therefore a minimum. The best starting gas is slightly dry, so that the leak carries it symmetrically across the middle. For $\delta=0.05$, it starts at $y=0.45$ and ends at $y=0.55$.

## How large the shift is

Consider an anneal at 1200 K and 1 bar with 100 sccm of hydrogen plus steam and an air leak of 0.5 sccm. Room humidity is neglected; at 50% relative humidity it would change the shifts below by up to about 2%. With an oxygen fraction of 0.21 in dry air,

$$\delta=\frac{0.5\times0.21}{100}=0.00105,
\qquad 2\delta=0.00210 .$$

For the absolute oxygen pressures, take the rough values $\Delta H=-250$ kJ/mol and $\Delta S=-57$ J/(mol K) for the formation of steam. Then

$$\ln K=-\frac{\Delta H-T\Delta S}{RT},\qquad K\approx8.0\times10^7 .$$

Equation (1) gives the pressures below, and equations (3) and (4) give the shifts. The shifts do not depend on the value of $K$.

| $y$ | $\mathrm{O_2}$ pressure before leak (bar) | Linear shift (decades) | Finite shift (decades) |
|---:|---:|---:|---:|
| 0.03 | $1.5\times10^{-19}$ | 0.0627 | 0.0607 |
| 0.10 | $1.9\times10^{-18}$ | 0.0203 | 0.0201 |
| 0.20 | $9.7\times10^{-18}$ | 0.0114 | 0.0114 |
| 0.50 | $1.6\times10^{-16}$ | 0.0073 | 0.0073 |
| 0.80 | $2.5\times10^{-15}$ | 0.0114 | 0.0114 |
| 0.97 | $1.6\times10^{-13}$ | 0.0627 | 0.0649 |

At $y=0.5$, steam rises by $0.0021/0.5=0.42\%$ and hydrogen falls by the same fraction. Twice the sum, divided by $\ln10$, is 0.0073 decades. This corresponds to 1.7 meV per $\mathrm{O_2}$ molecule. At $y=0.03$, steam rises by 7%, and the finite shift is 8.3 times that of the equimolar gas.

The linear shifts are symmetric about the middle, but the finite shifts are not. Well on the dry side the leak moves the gas towards lower sensitivity, so equation (3) overestimates the shift. On the wet side it moves the gas towards higher sensitivity, and equation (3) underestimates it. The changeover lies slightly below the middle, near $y=1/2-2\delta/3$.

## The two ends of the range

Equation (3) diverges at both ends, for different reasons. As $y$ approaches zero, the oxygen pressure before the leak also approaches zero, and its logarithm has no finite starting value. The leak then sets the composition: the final steam fraction is about $2\delta$. The useful quantity is the final pressure, not its shift from the ideal dry gas.

Near pure steam, free oxygen can no longer be left out of the balance. Let $x=n_{\mathrm{O_2}}/N$ and let

$$w=y+2x$$

be the number of oxygen atoms per hydrogen-bearing molecule. At fixed total pressure and $x\ll1$, $p$ is proportional to $x$, so $dx/d\ln p=x$. Equation (1) gives $dy/d\ln p=y(1-y)/2$. The oxygen capacity of the gas is therefore

$$\frac{dw}{d\ln p}=\frac{y(1-y)}2+2x . \tag{5}$$

In pure steam without inert gas, and with OH neglected, dissociation produces two hydrogen molecules for each oxygen molecule, so $1-y=2x$. (At 1200 K the OH pressure in pure steam is about a fifth of the oxygen pressure, but it changes the capacity found below by only about 1%.) At 1 bar, $p\approx x$ and $y\approx1$. The equilibrium condition becomes $K\approx1/(2x^{3/2})$, hence

$$x\approx(2K)^{-2/3},\qquad
\frac{dw}{d\ln p}\approx x+2x=3x .$$

For the example this capacity is about $1.0\times10^{-5}$, finite but far below the value 0.125 at $y=0.5$. At the equimolar composition, free oxygen contributes a fraction of about $2.5\times10^{-15}$ to the capacity, so its neglect there is justified.

## When another mixture is better

The result depends on what is held fixed. Suppose that the hydrogen supply is one mole, steam is added freely, and the leak is $L$ moles of $\mathrm{O_2}$. If $s$ is now the amount of steam, then $y=s/(1+s)$. The reaction adds $2L$ to the steam and removes $2L$ from the hydrogen, giving

$$\Delta\ln p=2\left(\frac{2L}{s}+\frac{2L}{1}\right)
=4L\,\frac{1+s}{s}=\frac{4L}{y} .$$

Under this constraint more steam always reduces the small-leak shift, because it enlarges the reservoir without taking hydrogen away.

The criterion matters too. If the absolute change of oxygen pressure is the concern, use $p=y^2/[K^2(1-y)^2]$ and $\Delta p\approx p\,\Delta\ln p$:

$$\Delta p\approx\frac{4\delta}{K^2}\frac{y}{(1-y)^3} .$$

This rises throughout the range, so drier gas is better by that measure.

## Buffering is not the same as protecting a metal

Tungsten shows why the least drift can be the wrong target. Its first oxidation reaction in this model is

$$\mathrm{W}+2\mathrm{H_2O}\rightleftharpoons\mathrm{WO_2}+2\mathrm{H_2} .$$

For pure solids, equilibrium fixes the ratio $r_*=p_{\mathrm{H_2O}}/p_{\mathrm{H_2}}$. Since $r_*=y_*/(1-y_*)$, the boundary lies at

$$y_*=\frac{r_*}{1+r_*} .$$

A rough value near 1200 K is $r_*=0.5$, which gives $y_*=0.333$. The equimolar gas has a ratio of 1. Its oxygen pressure is $(1/0.5)^2=4$ times the boundary pressure, so it oxidizes tungsten. Taking $r_*$ anywhere from 0.4 to 0.6 moves $y_*$ from 0.286 to 0.375 and leaves that conclusion unchanged. Estimates from formation data for $\mathrm{WO_2}$ run somewhat higher, roughly 0.55 to 0.65. These values are still below 1, and they would make the margins given below slightly larger.

A gas that starts on the metal side reaches the boundary when $y+2\delta_*=y_*$, or

$$\delta_*=\frac{y_*-y}{2} .$$

At $y=0.2$ this is 0.067, equivalent to an air leak of 32 sccm in the example. At $y=0.03$ it is 0.152, or 72 sccm. The drier gas drifts more for the same small leak but starts much farther from oxidation. These figures are isothermal equilibrium distances, not permissible leaks: air entering hot hydrogen is a flammability hazard that needs its own limit.

If the equimolar gas is left in contact with excess tungsten until equilibrium, the metal takes up oxygen until $y=0.333$. Adding the example's leak leaves the final $y$ unchanged, because the extra oxygen goes into $\mathrm{WO_2}$. While both solids remain and equilibrate with the gas, they fix the oxygen pressure and equation (3) does not apply. This steadiness is obtained by oxidizing the metal.

## Temperature and the real furnace

The equilibrium constant obeys $d\ln K/dT=\Delta H/(RT^2)$. At fixed composition, equation (1) therefore gives

$$\frac{d\ln p}{dT}=-\frac{2\Delta H}{RT^2} .$$

The reaction is exothermic, so this slope is positive. For the example it is 0.018 decades/K. A furnace drift of 0.40 K changes $\log_{10}p$ as much as the leak does in the equimolar gas.

The heat released by the leak adds a further shift, for which the adiabatic case gives an upper estimate. Each mole of hydrogen-bearing gas receives $2\delta|\Delta H|=0.0021\times250\,000=525$ J. Suppose that the gas keeps all this heat and the air arrives already at furnace temperature. With rough heat capacities of 31, 44 and 33 J/(mol K) for hydrogen, steam and nitrogen, the equimolar gas warms by about 14 K. The total shift, from composition and temperature together, becomes 0.26 decades, about 35 times the isothermal value. At $y=0.2$, it is 0.29 decades. The advantage of the equimolar gas over $y=0.2$ has then shrunk from a factor of 1.56 to about 1.13. Against wetter gas it is lost: steam has the larger heat capacity, so $y=0.8$ warms by less and shifts by 0.24 decades, and the adiabatic minimum lies between $y=0.8$ and 0.9. This limit is not reached in a slow flow. At 100 sccm the leak releases only about 0.04 W. In a tube 25 to 50 mm wide, conduction to the wall keeps the mean warming to roughly 0.4 to 2 K, or 0.01 to 0.03 decades, and removes it within a few centimetres. Hydrogen conducts heat much better than steam, so this local warming is smaller in drier gas; in a rough estimate the combined local shift is least near $y=0.3$ to 0.4.

The example's settings are meant to resemble a small laboratory tube furnace. Equilibrium is not assured there. At 1200 K, gas-phase kinetics alone needs roughly 20 to 60 s to bring the leaked oxygen within 0.007 decades of its equilibrium pressure, and about an hour at 1000 K, while the gas spends 13 to 53 s in 20 cm of a tube 25 to 50 mm wide. Until the reaction is complete, or is completed on a catalytic surface, the oxygen pressure can lie decades above the values in the table. A leak of 0.5 sccm is coarse for a system with well-tested seals; for a smaller leak, the isothermal shift falls in proportion. The isothermal result relies heavily on a uniform temperature: a 1 K error gives about 2.5 times the equimolar leak shift, and heating near the point where the leak reacts adds a shift of similar size. These figures are changes of $\ln p$, which measure the driving force only at fixed temperature. For tungsten, the boundary pressure rises with temperature slightly faster than the gas pressure does, by about 0.021 against 0.018 decades/K. Warming gas and metal together therefore moves them away from oxidation, by only about 0.003 decades/K. Higher tungsten oxides, volatile tungsten species and slow surface reactions are outside this model.

## Choosing the gas

First decide whether the process needs a steady oxygen potential or a distance from an oxide boundary. For a steady potential, with total hydrogen-bearing flow and temperature fixed and no reacting solid, choose $y$ near 0.5, provided the gas reaches equilibrium and has shed the heat of reaction before it meets the sample. The range from 0.2 to 0.8 keeps the small-leak shift within 1.56 times its minimum. This rule concerns oxygen leaks only; errors in supplying the steam follow other laws and can be larger. A 1% error in the steam flow shifts $\log_{10}p$ by 0.0086 decades at any $y$, more than the example's leak does at $y=0.5$. If the steam comes from a water bubbler at 1 bar without inert gas, $y=0.5$ needs about 81 °C. A 1 K error of the bubbler then gives 0.07 decades, against 0.05 at $y=0.2$ and about 0.16 at $y=0.8$.

If a metal must stay unoxidized, first find $y_*$ at the process temperature, including its uncertainty. Then choose a lower $y$ with enough margin for the expected leak. In the tungsten example, $y=0.2$ lies below the whole assumed range of boundaries, at the price of a shift of 0.0114 instead of 0.0073 decades. This holds at 1200 K only. The ratio $r_*$ falls on cooling, and for $r_*$ between 0.4 and 0.65 at 1200 K the gas with $y=0.2$ lies on the oxide side below about 980 to 1080 K, so heat-up and cool-down need a drier gas. Raising the total flow at fixed $y$ and fixed leak rate lowers $\delta$ in inverse proportion, and so reduces the equilibrium small-leak shift without moving the equilibrium composition towards the oxide boundary. It also shortens the time available for the leaked oxygen to react, so it helps only while the gas still reaches equilibrium ahead of the sample.
